# Appendix. Time orderings of $G_2$ and factorisation into pair amplitudes

## A.1 Premises and conventions

Hartree atomic units are used. The Hamiltonian $H$ is Hermitian, independent of time and conserves the electron number. Its eigenstates are orthonormal and complete in each number sector, and sums over them include any continuum. The $N$-electron states are $|n\rangle$, with energies $E_n$, and $N>1$. States with $N+k$ electrons are $|m,N+k\rangle$, with energies $E_m^{N+k}$. The temperature is zero and the ground state $|0\rangle$ is nondegenerate, so $\omega_n=E_n-E_0$ is positive for $n\neq0$.

The label $1$ stands for $(x_1,t_1)$, where $x$ combines position and spin. The Heisenberg field is $\psi(1)=e^{iHt_1}\psi(x_1)e^{-iHt_1}$, with $\{\psi(x),\psi^\dagger(x')\}=\delta(x-x')$. The symbol $\mathcal T$ places later times to the left and multiplies by the sign of the permutation required. Times are taken distinct, and equal times are defined as limits. We define

$$G(1,1')=-i\langle0|\mathcal T\,\psi(1)\psi^\dagger(1')|0\rangle ,$$

$$G_2(1,2;1',2')=(-i)^2\langle0|\mathcal T\,\psi(1)\psi(2)\psi^\dagger(2')\psi^\dagger(1')|0\rangle , \tag{A1}$$

$$L(1,2;1',2')=G(1,1')\,G(2,2')-G_2(1,2;1',2'). \tag{A2}$$

## A.2 Orderings in three classes

Four distinct times have $4!=$ 24 orderings. Cut each ordered product between its two later and its two earlier operators. The later pair can be chosen in six ways, and each choice leaves four orderings within the pairs. The earlier pair, acting on $|0\rangle$, fixes the electron number at the cut.

| Class | Later pair | Earlier pair | Electrons at the cut |
|---|---|---|---|
| direct particle-hole | $t_1,t_1'$ | $t_2,t_2'$ | $N$ |
| direct particle-hole | $t_2,t_2'$ | $t_1,t_1'$ | $N$ |
| crossed particle-hole | $t_1,t_2'$ | $t_2,t_1'$ | $N$ |
| crossed particle-hole | $t_2,t_1'$ | $t_1,t_2'$ | $N$ |
| particle-particle | $t_1,t_2$ | $t_1',t_2'$ | two more than $N$ |
| particle-particle | $t_1',t_2'$ | $t_1,t_2$ | two fewer than $N$ |

Each row holds four orderings, and the two rows of a class share one partition into pairs. The orderings therefore form three disjoint classes of eight.

## A.3 Factorisation at the cut

Let $t_1,t_1'>t_2,t_2'$, meaning that both times on the left exceed both on the right. Moving $\psi^\dagger(1')$ two places to the left in (A1) is an even permutation. The remaining sorting takes place within each pair, so its sign is the product of the two pair signs:

$$\mathcal T\,\psi(1)\psi(2)\psi^\dagger(2')\psi^\dagger(1')=\big[\mathcal T\,\psi(1)\psi^\dagger(1')\big]\big[\mathcal T\,\psi(2)\psi^\dagger(2')\big].$$

Each bracket conserves the electron number, so the $N$-electron completeness relation can be inserted between them. Define the pair amplitude and its conjugate amplitude by

$$\chi_n(1,1')=\langle0|\mathcal T\,\psi(1)\psi^\dagger(1')|n\rangle ,\qquad \tilde\chi_n(2,2')=\langle n|\mathcal T\,\psi(2)\psi^\dagger(2')|0\rangle . \tag{A3}$$

With $(-i)^2=-1$, the four orderings of the first row give

$$G_2=-\sum_n\chi_n(1,1')\,\tilde\chi_n(2,2'),\qquad t_1,t_1'>t_2,t_2'. \tag{A4}$$

Interchanging the two pairs is an even permutation, so the second row follows from $(1,1')\leftrightarrow(2,2')$.

By (A1), $G_2$ changes sign under $1'\leftrightarrow2'$. This exchange maps the direct class onto the crossed class:

$$G_2=+\sum_n\chi_n(1,2')\,\tilde\chi_n(2,1'),\qquad t_1,t_2'>t_2,t_1'. \tag{A5}$$

The fourth row follows from $(1,2')\leftrightarrow(2,1')$.

In the particle-particle class the operators in (A1) are already paired. Inserting the states with two more or two fewer electrons gives

$$G_2=-\sum_m\big[\langle0|\mathcal T\psi(1)\psi(2)|m,N+2\rangle\big]\big[\langle m,N+2|\mathcal T\psi^\dagger(2')\psi^\dagger(1')|0\rangle\big] \tag{A6}$$

for $t_1,t_2>t_1',t_2'$, and

$$G_2=-\sum_m\big[\langle0|\mathcal T\psi^\dagger(2')\psi^\dagger(1')|m,N-2\rangle\big]\big[\langle m,N-2|\mathcal T\psi(1)\psi(2)|0\rangle\big] \tag{A7}$$

for $t_1',t_2'>t_1,t_2$.

## A.4 Dependence on the mean times

Introduce mean and relative times,

$$T_j=\tfrac12(t_j+t_j'),\qquad \tau_j=t_j-t_j',\qquad t=T_1-T_2,\qquad \Delta=\tfrac12\big(|\tau_1|+|\tau_2|\big).$$

Since $\min(t_1,t_1')=T_1-|\tau_1|/2$ and $\max(t_2,t_2')=T_2+|\tau_2|/2$, the condition in (A4) is $t>\Delta$. Likewise the second row is $t<-\Delta$. The orderings of the other two classes lie in $|t|<\Delta$.

A common shift of two times preserves their order, and $\psi(x,T+u)=e^{iHT}\psi(x,u)e^{-iHT}$. Hence

$$\mathcal T\,\psi(1)\psi^\dagger(1')=e^{iHT_1}\big[\mathcal T\,\psi(x_1,\tau_1/2)\,\psi^\dagger(x_1',-\tau_1/2)\big]e^{-iHT_1}.$$

In (A3) the outer exponentials act on eigenstates, which gives

$$\chi_n(1,1')=e^{-i\omega_nT_1}\chi_n(x_1,x_1';\tau_1),\qquad \tilde\chi_n(2,2')=e^{+i\omega_nT_2}\tilde\chi_n(x_2,x_2';\tau_2). \tag{A8}$$

The amplitudes on the right are those of (A3) at zero mean time. Substitution in (A4) yields the main result:

$$\boxed{G_2=-\sum_n\chi_n(x_1,x_1';\tau_1)\,\tilde\chi_n(x_2,x_2';\tau_2)\,e^{-i(E_n-E_0)(T_1-T_2)},\qquad T_1-T_2>\Delta .} \tag{A9}$$

For $t<-\Delta$ the pairs are interchanged and the phase is $e^{+i\omega_nt}$. The same shift applied to (A6) and (A7) gives the phases $\exp[-i(E_m^{N\pm2}-E_0)(T_{\rm later}-T_{\rm earlier})]$, where the mean times are those of the pairs in the last two rows of the table.

## A.5 Dependence on the relative time

For $\tau>0$ the creation operator acts first, and we insert states with $N+1$ electrons between the two fields. The four evolution operators then supply

$$e^{iE_0\tau/2}\,e^{-iE_m^{N+1}\tau}\,e^{iE_n\tau/2}=e^{-i(E_m^{N+1}-\bar E_n)\tau},\qquad \bar E_n=\tfrac12(E_0+E_n).$$

For $\tau<0$ the fields are interchanged, with a minus sign, and the inserted states have $N-1$ electrons. Thus

$$\chi_n(x,x';\tau)=\begin{cases}\displaystyle\sum_m\langle0|\psi(x)|m,N+1\rangle\langle m,N+1|\psi^\dagger(x')|n\rangle\,e^{-i(E_m^{N+1}-\bar E_n)|\tau|},&\tau>0,\\ \displaystyle-\sum_m\langle0|\psi^\dagger(x')|m,N-1\rangle\langle m,N-1|\psi(x)|n\rangle\,e^{-i(E_m^{N-1}-\bar E_n)|\tau|},&\tau<0.\end{cases} \tag{A10}$$

To obtain $\tilde\chi_n$, interchange $0$ and $n$ in the matrix elements. The phases stay the same because $\bar E_n$ is symmetric in the two states. The complex conjugate $\chi_n(x',x;\tau)^*$ has the same coefficients as $\tilde\chi_n(x,x';\tau)$ but the opposite phases. The conjugate amplitude must therefore be distinguished from the complex conjugate at finite $\tau$.

The jump of (A10) at $\tau=0$ is $\langle0|\{\psi(x),\psi^\dagger(x')\}|n\rangle=\delta(x-x')\delta_{n0}$. For $n\ne0$ the amplitude is thus continuous there, and it equals minus the transition density matrix:

$$\chi_n(x,x';0)=-\langle0|\psi^\dagger(x')\psi(x)|n\rangle=\tilde\chi_n(x',x;0)^*. \tag{A11}$$

## A.6 Poles and residues

For $n=0$, (A3) gives $\chi_0=\tilde\chi_0=iG$. The ground-state term of (A4) is then $G(1,1')G(2,2')$, which cancels in (A2). Abbreviate the zero-mean-time amplitudes of pair $j$ as $\chi_n[j]$ and $\tilde\chi_n[j]$. Then

$$L=\begin{cases}\sum_{n\ne0}\chi_n[1]\,\tilde\chi_n[2]\,e^{-i\omega_nt},&t>\Delta,\\ \sum_{n\ne0}\chi_n[2]\,\tilde\chi_n[1]\,e^{+i\omega_nt},&t<-\Delta.\end{cases} \tag{A12}$$

At fixed $\tau_1$ and $\tau_2$, define $L(\omega)=\int dt\,e^{i\omega t-\eta|t|}L$ with $\eta\to0^+$. Integrating the exponentials over the two half-lines gives

$$L(\omega)=i\sum_{n\ne0}\left[\frac{\chi_n[1]\tilde\chi_n[2]\,e^{i(\omega-\omega_n+i\eta)\Delta}}{\omega-\omega_n+i\eta}-\frac{\chi_n[2]\tilde\chi_n[1]\,e^{-i(\omega+\omega_n-i\eta)\Delta}}{\omega+\omega_n-i\eta}\right]+R(\omega), \tag{A13}$$

where $R$ is the integral over $|t|<\Delta$.

Take components in normalised spin orbitals. Each field operator then has unit norm, so $L$ is bounded. The Fourier integral of a bounded function over a finite interval is entire in $\omega$. Consequently $R$, which contains the crossed and particle-particle orderings, has no poles in this frequency, and it vanishes as $\Delta\to0$.

Each exponential in (A13) equals 1 at its own pole. An isolated nondegenerate level therefore has the residue $i\chi_n[1]\tilde\chi_n[2]$ at $\omega=\omega_n-i\eta$, a product of one factor for each pair. For a degenerate level the residue is the sum of these products over its states.

## A.7 Illustration: the singlet $s\to p$ excitation of Li⁺

As a model, take the nonrelativistic Coulomb Hamiltonian for a fixed nucleus of charge $Z=$ 3, projected on the two orthonormal orbitals

$$\phi_s=\sqrt{\zeta^3/\pi}\;e^{-\zeta r},\qquad \phi_p=\sqrt{\beta^5/\pi}\;z\,e^{-\beta r}.$$

The exponents are assumed to be $\zeta=$ 2.7 and $\beta=$ 1.0, and all results below belong to this model. Let $a_{i\sigma}$ annihilate an electron of spin $\sigma$ in orbital $i$. Set $n_i=\sum_\sigma a^\dagger_{i\sigma}a_{i\sigma}$ and $X=\sum_\sigma(a^\dagger_{s\sigma}a_{p\sigma}+a^\dagger_{p\sigma}a_{s\sigma})$. Integrals with an odd number of $p$ orbitals vanish by parity, leaving

$$H=\sum_{i=s,p}\Big[h_in_i+\frac{U_i}{2}\,n_i(n_i-1)\Big]+Jn_sn_p+\frac{K}{2}\,(X^2-n_s-n_p).$$

The one-electron energies are $h_s=\zeta^2/2-Z\zeta$ and $h_p=\beta^2/2-Z\beta/2$. The multipole expansion of $1/|\mathbf r-\mathbf r'|$ gives the intra-orbital, inter-orbital and exchange integrals

$$U_s=\frac{5\zeta}{8},\qquad U_p=0.39140625\,\beta,\qquad J=\frac{\beta}{2}-\frac{\beta^5(3\zeta+\beta)}{2(\zeta+\beta)^5},\qquad K=28\,\frac{\zeta^3\beta^5}{3(\zeta+\beta)^7}.$$

**States.** The closed shells have diagonal energies $E_{ii}=2(h_i+U_i/2)$ and are coupled by $K$. With $\tfrac12\tan(2\theta)=K/(E_{pp}-E_{ss})$, the two-electron ground state is

$$|0\rangle=\big(\cos\theta\,a^\dagger_{s\uparrow}a^\dagger_{s\downarrow}-\sin\theta\,a^\dagger_{p\uparrow}a^\dagger_{p\downarrow}\big)|{\rm vac}\rangle,\qquad E_0=E_{ss}-K\tan\theta .$$

The odd-parity states are a triplet at $h_s+h_p+J-K$ and the singlet

$$|S\rangle=\frac{1}{\sqrt2}\big(a^\dagger_{s\uparrow}a^\dagger_{p\downarrow}+a^\dagger_{p\uparrow}a^\dagger_{s\downarrow}\big)|{\rm vac}\rangle,\qquad E_S=h_s+h_p+J+K .$$

The values are $\theta=$ 0.00345 rad, $E_0=$ -7.2226 hartree and $E_S=$ -4.9422 hartree. The excitation energy is $\omega_S=$ 2.2804 hartree, or 62.1 eV.

**Amplitudes.** Write $\chi^{ij}$ for the amplitude with $\psi\to a_{i\sigma}$ and $\psi^\dagger\to a^\dagger_{j\sigma}$. Between singlets it is the same for both spins. With $|A\rangle=a^\dagger_{s\downarrow}|{\rm vac}\rangle$ and $|B\rangle=a^\dagger_{p\uparrow}a^\dagger_{s\uparrow}a^\dagger_{s\downarrow}|{\rm vac}\rangle$,

$$a_{p\uparrow}|S\rangle=\frac{|A\rangle}{\sqrt2},\quad a_{s\uparrow}|0\rangle=\cos\theta\,|A\rangle,\quad a^\dagger_{s\uparrow}|S\rangle=-\frac{|B\rangle}{\sqrt2},\quad a^\dagger_{p\uparrow}|0\rangle=\cos\theta\,|B\rangle .$$

Both $|A\rangle$ and $|B\rangle$ are eigenstates of $H$, since no other state of the model shares their electron number, parity and spin projection. Their energies are $E_A=h_s$ and $E_B=2(h_s+J)+h_p+U_s-K$. Equation (A10) reduces to

$$\chi_S^{ps}(\tau)=\tilde\chi_S^{sp}(\tau)=-\frac{\cos\theta}{\sqrt2}\,e^{-i\epsilon_\pm|\tau|},$$

where $\pm$ is the sign of $\tau$. Here $\epsilon_+=E_B-\bar E_S=$ -1.1726 hartree and $\epsilon_-=E_A-\bar E_S=$ 1.6274 hartree. Equation (A11) also gives $\chi_S^{sp}(0)=\tilde\chi_S^{ps}(0)=\sin\theta/\sqrt2$.

**Four-time function.** Consider the spin sum

$$\mathcal L=\sum_{\sigma\sigma'}L(p\sigma t_1,\,s\sigma't_2;\;s\sigma t_1',\,p\sigma't_2').$$

Each spin-summed pair operator is a spin scalar of odd parity, so the sums in (A12) reduce to $n=S$. Choose $t_1=$ 2.2, $t_1'=$ 1.7, $t_2=$ 0.2 and $t_2'=$ 1.0. Then $\tau_1>0>\tau_2$, and $t=$ 1.35 exceeds $\Delta=$ 0.65. The factorised form is

$$\mathcal L=2\cos^2\theta\;e^{-i\Phi},\qquad \Phi=\omega_St+\epsilon_+|\tau_1|+\epsilon_-|\tau_2| .$$

It gives $\Phi=$ 3.7941 rad, a real part of -1.5891 and an imaginary part of 1.2143.

The same quantity follows from (A1) and (A2) without inserting any states. The product $GG$ vanishes by parity and the sorting permutation is odd, so

$$\mathcal L=-\sum_{\sigma\sigma'}\langle0|a_{p\sigma}(t_1)\,a^\dagger_{s\sigma}(t_1')\,a^\dagger_{p\sigma'}(t_2')\,a_{s\sigma'}(t_2)|0\rangle .$$

Multiplying these operators as matrices in the Fock space of the four spin orbitals gives the same real part, -1.5891, and imaginary part, 1.2143.

**Spectrum.** For $\tau_1,\tau_2\to0$, (A13) becomes

$$\mathcal L(\omega)=i\left[\frac{2\cos^2\theta}{\omega-\omega_S+i\eta}-\frac{2\sin^2\theta}{\omega+\omega_S-i\eta}\right].$$

The orderings with $t>\Delta$ produce the pole at $+\omega_S$, with weight 1.999976. Those with $t<-\Delta$ produce the pole at $-\omega_S$, whose weight, 2.38 × 10⁻⁵, is twice the probability that both electrons occupy $\phi_p$ in the model ground state.